\section*{Question}

I am modelling the removal of dimethylamide groups from a hafnia surface during the water step of an ALD cycle at 150~$^\circ$C. Let $y$ be the removed fraction. Groups still in place help their neighbours to react, so I let the total removal rate fall as
\begin{equation}
\frac{dy}{dt}=r\,e^{-by},\qquad y(0)=0,
\end{equation}
with $b=5$. This integrates to a logarithm. What is the smallest cluster of groups that obeys the logarithm exactly, and can I use the curve all the way to $y=1$?

\section*{Answer}

Three groups are enough. In a three-group cluster the mean times at which the first, second and third group leave lie exactly on your logarithm, including the point $y=1$. On a large surface, loss of assistance can produce the logarithm only up to $y=1-1/b$.

\subsection*{The curve}

Separating variables gives
\begin{equation}
t(y)=\frac{e^{by}-1}{br},\qquad y(t)=\frac1b\ln(1+brt).
\end{equation}
The curve reaches $y=1$ at $t=(e^b-1)/(br)$. For numbers I use a model surface with assumed parameters $b=5$ and $r=20$~s$^{-1}$, so the times below belong to the model.

\subsection*{Three groups}

Put three groups on a triangle, so that each is a neighbour of the other two. Water exposure is constant, and removal is irreversible. Let $k_n$ be the total rate of the next removal when $n$ groups have gone. The waiting time for that step is exponentially distributed with mean $1/k_n$. Now let each removal slow the next one by the same factor $q>1$:
\begin{equation}
k_n=k_0q^{-n},\qquad n=0,1,2.
\end{equation}
The mean time until $n$ groups have gone is a geometric sum,
\begin{equation}
t_n=\sum_{j=0}^{n-1}\frac1{k_j}=\frac{q^n-1}{k_0(q-1)}.
\end{equation}
Define $b=3\ln q$ and $r=k_0(q-1)/b$. Then
\begin{equation}
t_n=\frac{e^{bn/3}-1}{br}
\quad\Longleftrightarrow\quad
\frac n3=\frac1b\ln(1+brt_n).
\end{equation}
This is your curve at $y=n/3$, with no approximation. The assumed parameters give $q=5.29$ and these values:

\begin{center}
\begin{tabular}{cccc}
Removed, $n$ & Rate of the step to $n$ (s$^{-1}$) & $t_n$ (s) & $b^{-1}\ln(1+brt_n)$\\
\hline
1 & 23.3 & 0.0429 & 0.3333\\
2 & 4.40 & 0.270 & 0.6667\\
3 & 0.831 & 1.47 & 1.000
\end{tabular}
\end{center}

The last group accounts for 82\% of the mean total time.

Why not two groups? Two passage times can be matched by choosing the two parameters $b$ and $r$, whatever the rates are, as long as $k_0>k_1$. With three groups the logarithm imposes a real condition, $k_0/k_1=k_1/k_2$.

\subsection*{Is this really loss of assistance?}

The total rate also falls because fewer groups remain, so look at the rate constant per group. Let $\kappa_m$ be the constant for a group with $m$ neighbours still in place. Then
\begin{equation}
k_0=3\kappa_2,\qquad k_1=2\kappa_1,\qquad k_2=\kappa_0,
\end{equation}
and therefore
\begin{equation}
\frac{\kappa_1}{\kappa_0}=\frac q2,\qquad \frac{\kappa_2}{\kappa_0}=\frac{q^2}{3}.
\end{equation}
If the three constants share one Arrhenius prefactor, one neighbour lowers the barrier by $k_BT\ln(q/2)=35.5$~meV and two neighbours lower it by $k_BT\ln(q^2/3)=81.5$~meV at 150~$^\circ$C. Each additional neighbour helps, as you intended. The second must help slightly more than the first, by $k_BT\ln(4/3)$. Strictly additive barrier lowering would miss the logarithm.

\subsection*{Mean time is not mean coverage}

The exact statement concerns mean passage times. The removed fraction averaged over many independent triangles is a different quantity. If $p_n(t)$ is the probability that exactly $n$ groups have gone, the rate equations give
\begin{align}
p_0&=e^{-k_0t},\\
p_1&=\frac{k_0}{k_0-k_1}\left(e^{-k_1t}-e^{-k_0t}\right),\\
p_2&=k_0k_1\left[\frac{e^{-k_0t}}{(k_1-k_0)(k_2-k_0)}+\frac{e^{-k_1t}}{(k_0-k_1)(k_2-k_1)}+\frac{e^{-k_2t}}{(k_0-k_2)(k_1-k_2)}\right],
\end{align}
and
\begin{equation}
\langle y\rangle=1-p_0-\tfrac23p_1-\tfrac13p_2.
\end{equation}
At $t=t_3$, where the logarithm equals 1, this average is 0.874. Some triangles finish early and others late.

\subsection*{From the triangle to your rate law}

For $N$ groups, keep $k_n=k_0q^{-n}$ and set $b=N\ln q$, $r=k_0(q-1)/b$. The same sum puts every $t_n$ on the curve at $y=n/N$. The scatter of the passage time follows from adding the variances $1/k_j^2$ of the independent waiting times:
\begin{equation}
\frac{\operatorname{Var}(T_n)}{t_n^2}=\frac{\tanh(b/2N)}{\tanh(by/2)}.
\end{equation}
Here $T_n$ is the random passage time, with mean $t_n$. For complete removal of the triangle, the relative standard deviation is 0.83. At fixed $b$, $r$ and $y>0$, the scatter vanishes as $N\to\infty$. In the same limit
\begin{equation}
\frac{k_n}{N}=\frac{br}{N(e^{b/N}-1)}\,e^{-by}\longrightarrow r\,e^{-by},
\end{equation}
which is your differential equation.

\subsection*{How far the curve can run}

On the large surface, the rate per remaining group is
\begin{equation}
g(y)=\frac{r\,e^{-by}}{1-y},\qquad
\frac{g'(y)}{g(y)}=\frac1{1-y}-b.
\end{equation}
For $b>1$ it falls until
\begin{equation}
y_*=1-\frac1b=0.800,\qquad
t(y_*)=\frac{e^{b-1}-1}{br}=0.536\ \text{s},
\end{equation}
and then rises. Losing helpful neighbours cannot make the remaining groups react faster, so beyond $y_*$ the logarithm contradicts its own mechanism. If $g$ never increases, then $g\le r$ and $dy/dt\le r(1-y)$, which gives $1-y\ge e^{-rt}$. The continuum surface is then never completely cleared in a finite time.

The triangle escapes this limit because each removal slows the total rate by a factor $q>2$, so the rate per remaining group falls at every step. In a cluster of $N$ groups, the rate per group falls at every step if
\begin{equation}
q>\frac{N-n}{N-n-1}\qquad\text{for } n=0,\dots,N-2.
\end{equation}
The strictest case is $n=N-2$, which requires $q>2$, or $N<b/\ln2=7.21$. With your $b$, clusters of up to 7 groups can follow the logarithm to the end with a rate per group that falls at every step. For them,
\begin{equation}
t_N=\frac{e^b-1}{br}=1.47\ \text{s}
\end{equation}
is the mean time to remove every group in one cluster. For a large surface, stop the logarithm at $y_*$ and specify a separate rate per group for the remainder.